## The dipole truncation behind the bounds on $C_6$

Atomic units are used throughout. Two ground-state hydrogen atoms have fixed protons a distance $R$ apart along $z$. The interaction is instantaneous, electron exchange is omitted, and the energy is expanded asymptotically in $1/R$.

**The bounds.** Let $\Delta_k=E_k-E_0\ge D>0$ for every state coupled to the ground state by $V$, and let $\langle V\rangle=0$. Define

$$S_0=\sum_k|V_{k0}|^2=\langle V^2\rangle,\qquad S_1=\sum_k\Delta_k|V_{k0}|^2=\tfrac12\langle[V,[H_0,V]]\rangle=\tfrac12\langle|\nabla V|^2\rangle ,$$

where sums include the continuum and $\nabla$ acts on both electrons. Since $-E^{(2)}=\sum_k|V_{k0}|^2/\Delta_k$, the Cauchy–Schwarz inequality gives the left bound and $\Delta_k\ge D$ the right one:

$$\frac{S_0^2}{S_1}\le -E^{(2)}\le\frac{S_0}{D}.$$

**Where the assumption enters.** The assumption is that $V$ is the dipole–dipole term alone,

$$V_3=\frac{x_1x_2+y_1y_2-2z_1z_2}{R^3},$$

with each electron's coordinates measured from its own proton. It fixes all three inputs. With $\langle x^2\rangle=1$ in the 1s state, $S_0=S_1=6/R^6$. Both atoms must reach a p state, so $D=2\cdot\frac38=\frac34$. Hence $6\le C_6\le8$.

**The first correction.** The next term of the Coulomb expansion is $V_4=(A_{12}-A_{21})/R^4$, where

$$A_{12}=\tfrac32\left[2x_1z_1x_2+2y_1z_1y_2+(r_1^2-3z_1^2)z_2\right]$$

and $A_{21}$ has the electrons interchanged. Each term of $V$ is harmonic in $\mathbf r_1$ and in $\mathbf r_2$. A term of degrees $(l_1,l_2)$ therefore excites the atoms to angular momenta $(l_1,l_2)$, with $l_1+l_2=n-1$ in $V_n$. Different $V_n$ reach different sectors, so their cross terms in $E^{(2)}$ vanish, including that of $V_3$ with $V_5$, and

$$-E^{(2)}=\frac{C_6}{R^6}+\frac{C_8}{R^8}+O(R^{-10}).$$

The bounds apply to $V_4$ separately. The 1s averages are

$$\langle A_{12}^2\rangle=\langle|\nabla_2A_{12}|^2\rangle=67.5,\qquad \langle|\nabla_1A_{12}|^2\rangle=90.$$

Adding the equal contribution of $A_{21}$ gives $R^8S_0=135$ and $R^8S_1=157.5$. The lowest coupled pair is 2p with 3d, so $D=\frac38+\frac49$. Therefore

$$115.7\le C_8\le 164.7.$$

**Its size.** Relative to the dipole energy the correction is $\rho=C_8/(C_6R^2)$. Combining opposite ends of the two intervals at $R=12$ bohr gives

$$10.0\,\%\le\rho\le 19.1\,\%.$$

A trial calculation gives a value within this range. For any real trial function $\chi$,

$$-E^{(2)}\ge2\langle\chi|V|0\rangle-\langle\chi|H_0-E_0|\chi\rangle .$$

The choice $\chi=cV|0\rangle$, optimised over $c$, returns $S_0^2/S_1$. Multiplying each sector of $V|0\rangle$ by $\sum_{j,k=0}^{2}c_{jk}r_1^jr_2^k$ and optimising the coefficients gives $C_6\approx6.498$ and $C_8\approx124.4$, hence $\rho\approx13.3\,\%$.

The correction can also carry the energy outside the dipole bounds. Through order $R^{-8}$, $-R^6E^{(2)}\ge6+115.7/R^2$, which exceeds the dipole upper bound 8 for $R<7.6$ bohr.